# Symmetry-allowed k·p terms as a null space, with a character count, part 2

Symmetry fixes which terms a k·p expansion about \(\mathbf k_0\) may contain. A tool that lists them needs the symmetry matrices, the treatment of time reversal \(\Theta\), a rank tolerance and the order; the last two are still to be set. The example is a spinless model with the space group of Cu2O and one \(s\) orbital per O site. Its two levels that meet at X have splitting 0.000000 eV at \(\mathbf q=(0.3,0,0)/a\), with \(a\) the cube edge.

For \(d\) bands and \(\mathbf q=\mathbf k-\mathbf k_0\), \(H=\sum_nH_n\), with \(H_n\) Hermitian and of degree \(n\) in \(\mathbf q\). The operations \(g=\{R|\mathbf v\}\) and \(\Theta g\) that keep \(\mathbf k_0\), up to a reciprocal lattice vector, form a finite group \(\mathcal G\). They act on \(\mathbf q\) as \(S=R\) and \(S=-R\), and on the bands as a unitary \(U\) and as \(UK\), with \(K\) complex conjugation. They require
\[
U\,H(\mathbf q)^{(*)}\,U^\dagger=H(S\mathbf q),
\]
starred for antiunitary elements. A product has matrix \(U_1U_2^{(*_1)}\). For \(s\) orbitals at \(\boldsymbol\tau_i\), \(H_{ij}(\mathbf k)=\sum t\,e^{i\mathbf k\cdot\mathbf d}\) over bonds \(\mathbf d\) from \(i\) to \(j\), and \(U=V_GP\) up to a phase, with \(P\) the site permutation, \(V_G=\operatorname{diag}e^{i\mathbf G\cdot\boldsymbol\tau_i}\) and \(S\mathbf k_0=\mathbf k_0+\mathbf G\).

Let \(c\) hold the real coefficients of \(H_n\) in orthonormal Hermitian matrices and monomials weighted by \(\sqrt{n!/\alpha!}\). On these, \(U\) and \(S\) act through real orthogonal matrices \(A\) and \(M\), and the condition is \(Ac=cM\). The maps \(T_gc=A_gcM_g^{-1}\) form an orthogonal representation of \(\mathcal G\), whose average \(\Pi\) projects onto the allowed \(c\). The blocks \(A\otimes1-1\otimes M^T\) of the \(r\) generators, stacked, form \(C\), whose null vectors are the allowed terms. The character formula gives their number,
\[
N_n=\frac1{|\mathcal G|}\Big[\sum_{\rm unit}|\operatorname{Tr}U|^2h_n(S)+\sum_{\rm anti}\operatorname{Tr}(UU^*)\,h_n(S)\Big],
\]
with \(h_1=\operatorname{tr}S\) and \(h_2=[(\operatorname{tr}S)^2+\operatorname{tr}S^2]/2\). A table lists \(N_0,\dots,N_4\) for six cases; its \(O_h\) rows read 1 0 3 0 6 for \(\Gamma_8\) and 2 0 6 0 13 for \(T_{2g}\otimes\) spin.

## Setting: the rank tolerance

Let \(v\) be orthogonal to the fixed space, so \(\Pi v=0\). Orthogonality of \(T_g\) gives \(\|T_gv-v\|^2=2\|v\|^2-2v\cdot T_gv\), whose group average is \(2\|v\|^2-2v\cdot\Pi v=2\|v\|^2\). Some \(g\) therefore has \(\|T_gv-v\|\ge\sqrt2\|v\|\). Write it as a word \(s_1\cdots s_\ell\) in the generators, with \(\ell\le L\), the largest length that any element needs. Telescoping,
\[
T_g-1=\sum_{j=1}^{\ell}T_{s_1}\cdots T_{s_{j-1}}(T_{s_j}-1),
\]
and the prefactors preserve norms, so \(\|T_gv-v\|\le L\max_s\|T_sv-v\|\). For each generator \(\|AvM^{-1}-v\|=\|Av-vM\|\le\|Cv\|\). Hence each nonzero singular value of \(C\) obeys \(\sigma\ge\sqrt2/L\), for any \(n\) and \(d\). This is a lower bound and is not tight in these cases: for \(O_h\) with \(L=8\) it is 0.177 while the smallest nonzero value for \(n\le4\) is 1.000, and at X with \(L=5\) it is 0.283 against 2.000. The largest of the zero values is \(2\times10^{-14}\) to one figure. The proof uses \(M^TM=1\). Unweighted monomials keep this property when each \(S\) is a signed permutation of the axes, as in the cubic cases, but not for an operation that mixes axes, such as the threefold rotation of the honeycomb plane, where the proof does not cover them.

Suppose the matrices come from computed wavefunctions and are unitary with \(\|U-U_{\rm true}\|\le\epsilon\) in the spectral norm. Writing \(U'XU'^\dagger-UXU^\dagger=(U'-U)XU'^\dagger+UX(U'-U)^\dagger\) for the two matrices shows that \(A\) moves by at most \(2\epsilon\). The stack of \(r\) blocks moves by at most \(2\epsilon\sqrt r\), and by Weyl's inequality so does each singular value. A threshold between \(2\epsilon\sqrt r\) and \(\sqrt2/L-2\epsilon\sqrt r\) gives the right rank. The window is open for \(\epsilon<\sqrt2/(4L\sqrt r)\), which is \(0.177/8=0.022\) for \(O_h\) with four generators. This estimate is derived and was not tested numerically. With noisy matrices the terms proportional to the unit matrix remain exact null vectors, since any unitary \(U\) leaves the unit matrix fixed, but the other singular values that should be zero are in general of order \(\epsilon\), so a tolerance near machine precision can discard allowed terms.

## The X point of the Cu2O structure

Set \(a=1\), with O at \(A=(0,0,0)\), \(B=(\tfrac12,\tfrac12,\tfrac12)\) and Cu at \((1,1,1)/4\) and its face-centred images. A search finds 48 operations that keep both species: the 24 elements \(R\) of \(T_d\) with \(\mathbf v=0\), which keep A and B (\(P=1\)), and their negatives with \(\mathbf v=(\tfrac12,\tfrac12,\tfrac12)\), which swap them (\(P=\sigma_x\)). At \(\mathbf k_0=(0,0,\pi)\) an operation either keeps \(\mathbf k_0\) (\(V=1\)) or reverses it, with \(\mathbf G=(0,0,-2\pi)\) and \(V=\operatorname{diag}(1,e^{-i\pi})=\sigma_z\). The 16 unitary elements fall into four sets of four:

- \(U=1\): \(E\), \(C_{2z}\) and two diagonal mirrors, with \(\operatorname{tr}R=3,-1,1,1\), sum \(4\).
- \(U=\sigma_z\): \(C_{2x}\), \(C_{2y}\), \(S_4^{\pm1}\), each with trace \(-1\), sum \(-4\).
- \(U=\sigma_z\sigma_x=i\sigma_y\): the negatives of the first set, among them inversion and \(m_z\), sum \(-4\).
- \(U=\sigma_x\): the negatives of the second set, \(m_x\), \(m_y\), \(C_4^{\pm1}\), sum \(4\).

Time reversal has \(P=1\) and reverses \(\mathbf k_0\), so \(U_\Theta=\sigma_z\).

Inversion and \(C_{2x}\) commute as point operations, but \(i\sigma_y\) and \(\sigma_z\) anticommute; the commutator phase \(-1\) survives any rephasing. \(H_0\) commutes with both matrices, so a nondegenerate eigenvector of \(H_0\) would be an eigenvector of both, on which they would commute. The level is therefore twofold. Inversion forbids odd orders when its matrix is \(\pm1\), for then \(H(-\mathbf q)=H(\mathbf q)\). Here its trace is zero, and the matrices it reverses must carry odd polynomials.

Each Pauli matrix maps to plus or minus itself, so \(H=f_0+f_x\sigma_x+f_y\sigma_y+f_z\sigma_z\) decouples into \(f(S\mathbf q)=\pm f(\mathbf q)\). Under \(\Theta\), \(\sigma_z\sigma_x^*\sigma_z=-\sigma_x\), \(\sigma_z\sigma_y^*\sigma_z=+\sigma_y\), and \(\sigma_z\) is unchanged. Then \(f_z\) is even in \(\mathbf q\) by \(\Theta\) and odd by inversion, so it vanishes at each degree. \(f_x\) is odd under \(m_z\) and so has a factor \(q_z\); \(q_z\) changes sign on the second and third sets, as \(\sigma_x\) does, so the cofactor is invariant. \(f_y\) is odd under \(m_x\) and \(m_y\) and so has a factor \(q_xq_y\), which changes sign on the second and fourth sets, as \(\sigma_y\) does. Invariants are even in each coordinate and symmetric in \(x\leftrightarrow y\), hence polynomials in \(\rho^2=q_x^2+q_y^2\), \(q_z^2\) and \(q_x^2q_y^2\); their numbers are \(I_0=1\), \(I_2=2\), \(I_4=4\), and zero at odd degree. So \(N_n=I_n+I_{n-1}+I_{n-2}=1,1,3,2,6\). Without \(\Theta\), \(f_z\) is allowed, odd under all three mirrors, and \(q_xq_yq_z\sigma_z\) raises \(N_3\) to 3. On the line \((q_x,0,0)\), from X toward M, both \(q_z\) and \(q_xq_y\) vanish, so \(f_x=f_y=0\) at each degree, which is the zero splitting of the opening. These results belong to this spinless doublet, not to every level at X. The doublets formed by \(p_x,p_y\) orbitals on the same sites have other matrices, \(N_n=1,0,3,1,6\), no linear term, and stay degenerate along \(q_z\). With spin–orbit coupling the \(s\) level at X is fourfold, and on the line \((q_x,0,0)\) it is allowed to split into two Kramers pairs.

The character formula agrees. Only the first set has \(\operatorname{Tr}U\ne0\), so the unitary sum at \(n=1\) is \(4\times4=16\). For \(\Theta g\), \(U=\sigma_zU_g^*\) is \(\sigma_z,1,\sigma_x,i\sigma_y\) for the four sets; all are real, and \(\operatorname{Tr}U^2=2,2,2,-2\). With \(h_1=-\operatorname{tr}R\) the antiunitary sum is \(-[8-8-8-8]=16\), and \(N_1=32/32=1\). At \(n=2\) the first set has \(\operatorname{tr}R^2=3\), so \(h_2=6,2,2,2\) and the unitary sum is \(4\times12=48\); the antiunitary sum is also 48, and \(N_2=96/32=3\). Had \(V_G\) been dropped, the matrices would be \(1\) and \(\sigma_x\), a constant \(\sigma_x\) would be allowed, and the degeneracy would be lost.

A further test uses neither \(U\) nor characters to build its vectors. All bonds up to a cut-off were sorted into 22 symmetry orbits in real space, and the Taylor terms of the orbits about X lie in the null space with ranks 1, 1, 3, 2, 6. If the Cu atoms are removed, the body-centring translation becomes a symmetry with \(U=\sigma_x\), \(S=1\). It forbids \(\sigma_y\), so \(N_n=I_n+I_{n-1}=1,1,2,2,4\), which the ranks confirm. A symmetry search that finds too large a group removes the \(q_xq_y\) term and reports a degenerate face \(q_z=0\).

## Setting: the order

Take round hoppings, not fitted to the solid: \(t_1=-1.0\) eV on the four A–B bonds through Cu, \(\mathbf d=\tfrac12(s_1,s_2,s_3)\) with signs obeying \(s_1s_2s_3=1\); \(t_2=-0.2\) eV on the opposite four; \(t_3=-0.1\) eV along the cube edges. With \(c_i=\cos\frac{k_i}2\), \(\varsigma_i=\sin\frac{k_i}2\), each bond gives \(\prod(c_i+is_i\varsigma_i)\). Summed over the four sign sets, terms with one or two signs cancel, leaving \(4(c_xc_yc_z-i\varsigma_x\varsigma_y\varsigma_z)\), and the opposite bonds give the conjugate. At \(k_z=\pi+q_z\), \(c_z=-\sin\frac{q_z}2\) and \(\varsigma_z=\cos\frac{q_z}2\). With \(H_{AB}=f_x-if_y\),
\[
f_x=-4(t_1+t_2)\cos\tfrac{q_x}2\cos\tfrac{q_y}2\sin\tfrac{q_z}2,\qquad f_y=4(t_1-t_2)\sin\tfrac{q_x}2\sin\tfrac{q_y}2\cos\tfrac{q_z}2,
\]
and \(f_0=2t_3(\cos q_x+\cos q_y-\cos q_z)\). To second order,
\[
H=E_0+\alpha\rho^2+\beta q_z^2+v\,q_z\sigma_x+w\,q_xq_y\sigma_y ,
\]
with \(E_0=2t_3=-0.2\) eV, \(v=-2(t_1+t_2)a=2.4\) eV \(a\), \(w=(t_1-t_2)a^2=-0.8\) eV \(a^2\), \(\alpha=-\beta=-t_3a^2=0.1\) eV \(a^2\), all confirmed by finite differences. Symmetry leaves \(\alpha\) and \(\beta\) independent; their relation belongs to this model. The coefficient \(w\) vanishes at \(t_1=t_2\), the body-centred limit.

At \(\mathbf q=(0.3,0.2,0.1)/a\) the centre is \(-0.2+0.1\times0.13-0.1\times0.01=-0.188\) eV, \(f_x=0.24\) eV and \(f_y=-0.8\times0.06=-0.048\) eV. The half-splitting is \(\sqrt{0.0576+0.002304}=0.244753\) eV, so the levels are \(-0.432753\) and \(0.056753\) eV, against \(-0.428869\) and \(0.052709\) eV from the unexpanded model. The spectral norm of the matrix error, \(|\Delta f_0|+\sqrt{\Delta f_x^2+\Delta f_y^2}\), bounds both level errors by Weyl's inequality. At first order the omitted quadratic terms give \(0.012+0.048=0.060\) eV, matching \(5.98\times10^{-2}\). The norms for orders 2, 3, 4 are \(4.07\times10^{-3}\), \(4.00\times10^{-4}\), \(2.14\times10^{-5}\) eV, and on scaling \(\mathbf q\) from one half to one quarter they fall with exponents 2.00, 3.01, 4.00, 5.00 for orders 1 to 4. The law \(q^{n+1}\) holds because this model has a nonzero term at each next order in this direction; where odd orders are forbidden, as for the bands of a single parity in the \(O_h\) rows of the table, raising an even order by one adds nothing.

At order 3 the level errors, \(3.7\times10^{-5}\) and \(1.2\times10^{-4}\) eV, are well below the norm. The omitted quartic terms are \(\Delta f_0=2t_3(q_x^4+q_y^4-q_z^4)/24=-0.8\times10^{-4}\) eV and \(\Delta f_y=-wq_xq_y(\rho^2/24+q_z^2/8)=3.2\times10^{-4}\) eV, which add to the norm. To first order a change \(\Delta f_y\) alters the half-splitting by \(\Delta f_y\,f_y/\sqrt{f_x^2+f_y^2}\), about a fifth of itself here, \(-0.64\times10^{-4}\) eV. The quintic term \(\Delta f_x=vq_z[(q_x^4+q_y^4)/384+q_x^2q_y^2/64+\rho^2q_z^2/192+q_z^4/1920]=0.21\times10^{-4}\) eV enters with weight \(f_x/\sqrt{f_x^2+f_y^2}\approx0.98\), so the half-splitting changes by \(-0.43\times10^{-4}\) eV and the levels shift by \((-0.8+0.43)\times10^{-4}\) and \((-0.8-0.43)\times10^{-4}\) eV, the errors quoted. Agreement of levels at such a point therefore tests \(f_y\) weakly. On the face \(q_z=0\), where \(f_x=0\), it is tested directly: at \((0.3,0.2,0)/a\) order 1 gives no splitting and order 2 gives \(2\times0.048=0.096\) eV, above the unexpanded 0.095481 eV by 0.5% of the latter, as \(\rho^2/24=0.0054\) predicts.

The order should be high enough that, over the range of \(\mathbf q\) used, the expansion shows no degeneracy produced by the truncation alone; an accidental contact of the unexpanded bands, which symmetry allows but does not enforce, is real and belongs in the expansion. Here that takes order 2, since order 1 leaves the whole face \(q_z=0\) degenerate, while at order 2 the levels meet only where \(q_z\) and \(q_xq_y\) both vanish, as symmetry requires. A higher order does not guarantee this far from X: at orders 3 and 4, \(f_x=vq_z(1-\rho^2/8-q_z^2/24)\) and \(f_y\) both vanish on \(q_x=0\), \(q_y^2/8+q_z^2/24=1\), for instance at \((0,2.7,1.46)/a\), where the unexpanded levels are 1.40 eV apart. Beyond order 2 the order is set by the \(q^{n+1}\) error at the largest \(q\) needed. The levels \(f_0\pm\sqrt{f_x^2+f_y^2}\) are unchanged when \(f_x\) or \(f_y\) changes sign, so a fit to energies leaves the signs of \(v\) and \(w\) open; these signs belong to the basis: conjugation by \(\sigma_z\) reverses both \(v\) and \(w\), conjugation by \(\sigma_x\) reverses \(w\), and either leaves the symmetry matrices \(1,\sigma_x,i\sigma_y,\sigma_z\) unchanged up to a sign, so they are fixed only by the matrix elements in a stated basis. The counts in the table and the energy levels quoted appear in the numerical output below.

## Numbers as computed

```
time reversal alone, d=4: matrices per monomial 6 (n=2), 10 (n=3)
Oh Gamma8: d=4, order 96, generators 4, L=8
  N_0..4 null [1, 0, 3, 0, 6], formula [1.0, 0.0, 3.0, 0.0, 6.0]
  unitary only [1, 0, 4, 0, 10]; gap 1.000 >= 0.177, zeros < 1e-14
Oh T2g x spin: d=6, order 96, generators 4, L=8
  N_0..4 null [2, 0, 6, 0, 13], formula [2.0, 0.0, 6.0, 0.0, 13.0]
  unitary only [2, 0, 9, 0, 23]; gap 1.000 >= 0.177, zeros < 1e-14
  n=2: unknowns 216, unitary sum 432.0, antiunitary sum 144.0
Td Gamma6: d=2, order 48, generators 3, L=7
  N_0..4 null [1, 0, 1, 1, 2], formula [1.0, 0.0, 1.0, 1.0, 2.0]
  unitary only [1, 0, 1, 2, 3]; gap 1.000 >= 0.202, zeros < 1e-14
Td Gamma8: d=4, order 48, generators 3, L=7
  N_0..4 null [1, 1, 3, 4, 6], formula [1.0, 1.0, 3.0, 4.0, 6.0]
  unitary only [1, 2, 4, 7, 10]; gap 1.000 >= 0.202, zeros < 2e-14
honeycomb K: d=2, order 12, generators 3, L=3
  N_0..4 null [1, 1, 2, 2, 3], formula [1.0, 1.0, 2.0, 2.0, 3.0]
  unitary only [1, 1, 2, 3, 3]; gap 2.000 >= 0.471, zeros < 1e-15
  bond orbits 22, ranks of their Taylor terms [1, 1, 2, 2, 3]
Cu2O structure: 48 operations keep O and Cu, 96 keep O alone
Pn-3m X: d=2, order 32, generators 5, L=5
  N_0..4 null [1, 1, 3, 2, 6], formula [1.0, 1.0, 3.0, 2.0, 6.0]
  unitary only [1, 1, 3, 3, 6]; gap 2.000 >= 0.283, zeros < 9e-15
  bond orbits 22, ranks of their Taylor terms [1, 1, 3, 2, 6]
  n=1: unitary sum 16.0, antiunitary sum 16.0
  n=2: unitary sum 48.0, antiunitary sum 48.0
  commutator phase inversion/C2x -1.0, |Tr U(inversion)| 0.0
  with body-centring translation: N = [1, 1, 2, 2, 4]
hoppings t1 = -1.0 eV, t2 = -0.2 eV, t3 = -0.1 eV; bonds [8, 8, 12]
E0 (eV): finite difference -0.20000, closed form -0.20000
v (eV a): finite difference 2.40000, closed form 2.40000
w (eV a^2): finite difference -0.80000, closed form -0.80000
alpha (eV a^2): finite difference 0.10000, closed form 0.10000
beta (eV a^2): finite difference -0.10000, closed form -0.10000
q = [0.3, 0.2, 0.1] 1/a
exact levels: -0.428869 0.052709 eV
order 1: -0.440000 0.040000 eV, norm error 5.98e-02 eV, exponent 2.00
order 2: -0.432753 0.056753 eV, norm error 4.07e-03 eV, exponent 3.01
order 3: -0.428832 0.052832 eV, norm error 4.00e-04 eV, exponent 4.00
order 4: -0.428848 0.052688 eV, norm error 2.14e-05 eV, exponent 5.00
exact splitting at q=(0.3,0,0)/a: 0.000000 eV
exact splitting at q=(0.3,0.2,0)/a: 0.095481 eV
order-2 splitting at q=(0.3,0.2,0)/a: 0.096000 eV
```
